# Thermal Smearing of Conductance Steps in a Hard-Wall GaAs Constriction: a program that tests the result

```python
# Result under test: for a hard-wall channel of width W and effective mass m,
# the thermal width of a conductance step equals the spacing E2 - E1 when
#     k T* = 3 pi^2 / (8 m W^2 ln(1 + sqrt 2))      (atomic units).
# Thermal width: full width at half maximum of dG/dmu for one isolated step.
# G: conductance, mu: chemical potential, k: Boltzmann constant.
# Energies are in meV and lengths in nm unless a name says otherwise.
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

mass = 0.067
width = 100.0
meV = 1e-3 * sc.e
k_B = sc.k / meV
hb2_2m = sc.hbar**2 / (2 * mass * sc.m_e) / meV * 1e18   # meV nm^2
G0 = 2 * sc.e**2 / sc.h

# Derived formulas, evaluated in atomic units and then converted
hartree = sc.physical_constants["Hartree energy"][0] / meV
bohr = sc.physical_constants["Bohr radius"][0] * 1e9
W_au = width / bohr
levels = np.array([np.pi**2 * n**2 / (2 * mass * W_au**2)
                   for n in range(1, 7)]) * hartree
spacing = 3 * np.pi**2 / (2 * mass * W_au**2) * hartree
w_factor = 4 * np.log(1 + np.sqrt(2))
kT_star = (3 * np.pi**2 / (8 * mass * W_au**2 * np.log(1 + np.sqrt(2)))
           * hartree)
T_star = kT_star / k_B


def lowest_levels(potential, half_span, points=1607):
    """Lowest three levels by finite differences, zero at the grid ends."""
    x = np.linspace(-half_span, half_span, points + 2)[1:-1]
    h = x[1] - x[0]
    diagonal = 2 * hb2_2m / h**2 + potential(x)
    off = np.full(points - 1, -hb2_2m / h**2)
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select="i", select_range=(0, 2))


def conductance(mu, kT, edges):
    """G in siemens from the current integral over k at a tiny bias."""
    mu = np.atleast_1d(mu)[:, None]
    bias = 1e-3
    k_max = np.sqrt((mu.max() - edges[0] + 40 * kT) / hb2_2m)
    k = np.linspace(0, k_max, 2001)
    velocity = sc.hbar * k * 1e9 / (mass * sc.m_e)
    current = 0.0
    for edge in edges:
        energy = edge + hb2_2m * k**2
        occupation = (expit((mu + bias / 2 - energy) / kT)
                      - expit((mu - bias / 2 - energy) / kT))
        current = current + 2 * sc.e / (2 * np.pi) * trapezoid(
            velocity * occupation, k * 1e9, axis=1)
    return current / (bias * 1e-3)


def full_width(x, y):
    """Full width at half maximum of a sampled single peak."""
    i = int(np.argmax(y))
    left = np.interp(y[i] / 2, y[:i + 1], x[:i + 1])
    right = np.interp(y[i] / 2, y[i:][::-1], x[i:][::-1])
    return right - left


def thermal_width(kT):
    mu = levels[0] + kT * np.linspace(-4, 4, 401)
    return full_width(mu, np.gradient(conductance(mu, kT, levels[:1]), mu))


def relative_slope(mu, kT, edges):
    """dG/dmu divided by the maximum slope of one isolated step."""
    d = 0.01 * kT
    g = conductance(np.array([mu - d, mu + d]), kT, edges)
    return (g[1] - g[0]) / (2 * d) * 4 * kT / G0


# Levels, conductance, width and crossing temperature
box = lowest_levels(lambda x: 0 * x, width / 2)
assert np.allclose(box, levels[:3], rtol=1e-4)
box_spacing = box[1] - box[0]
assert abs(box_spacing / spacing - 1) < 1e-4
test_mu = np.array([0.3, 1.4, 3.0, 6.0])
fermi_sum = expit((test_mu[:, None] - levels) / kT_star).sum(axis=1)
assert np.allclose(conductance(test_mu, kT_star, levels) / G0,
                   fermi_sum, rtol=1e-4)
width_numeric = thermal_width(kT_star)
assert abs(width_numeric / (w_factor * kT_star) - 1) < 1e-3
T_numeric = brentq(lambda T: thermal_width(k_B * T) - box_spacing,
                   3, 10, xtol=1e-5)
assert abs(T_numeric / T_star - 1) < 1e-3
assert abs(T_numeric - 5.5) < 0.1

# Slopes at the crossing: first two subbands alone, then six subbands
middle = (levels[0] + levels[1]) / 2
pair_mid = relative_slope(middle, kT_star, levels[:2])
pair_level = relative_slope(levels[0], kT_star, levels[:2])
assert abs(pair_mid - 1) < 1e-3
assert abs(pair_level - 10 / 9) < 1e-3
mu_scan = np.linspace(levels[0] - kT_star, middle, 401)
scan = np.gradient(conductance(mu_scan, kT_star, levels), mu_scan)
peak_slope = scan.max() * 4 * kT_star / G0
mid_slope = relative_slope(middle, kT_star, levels)
assert peak_slope > mid_slope
cold_slope = relative_slope(middle, kT_star / 4, levels)
G_mid = conductance(middle, kT_star, levels)[0]

# Separation at which the dip between two equal peaks disappears
merge_factor = 4 * np.arctanh(1 / np.sqrt(3))


def third_difference(x, h=0.02):
    return (expit(x + 2 * h) - 2 * expit(x + h)
            + 2 * expit(x - h) - expit(x - 2 * h)) / (2 * h**3)


merge_numeric = 2 * brentq(third_difference, 0.5, 2.5)
assert abs(merge_numeric / merge_factor - 1) < 1e-3
T_merge = spacing / merge_factor / k_B

# Another convention: the rise from 10 to 90 percent of a step
rise_factor = 2 * np.log(9)
rise_numeric = (brentq(lambda x: expit(x) - 0.9, 0, 9)
                - brentq(lambda x: expit(x) - 0.1, -9, 0))
assert abs(rise_numeric - rise_factor) < 1e-8
T_rise = spacing / rise_factor / k_B

# Leads: rough sheet density and mobility of a GaAs/AlGaAs electron gas
density_cm2 = 3e11
mobility_cm2 = 1e6
k_F = np.sqrt(2 * np.pi * density_cm2 * 1e-14)
E_F = hb2_2m * k_F**2
free_path = sc.hbar * k_F * 1e9 * mobility_cm2 * 1e-4 / sc.e * 1e9
assert free_path > 10 * width

# Soft walls: parabola of width W at the Fermi energy of the leads, and so
# only 54 nm wide at the energy midway between its first two levels
soft_spacing = 4 / width * np.sqrt(hb2_2m * E_F)
soft = lowest_levels(lambda x: E_F * (2 * x / width)**2, 150.0)
assert abs((soft[1] - soft[0]) / soft_spacing - 1) < 1e-3
T_soft = soft_spacing / (w_factor * k_B)

# Walls of finite height, same mass inside and outside
wall = 100.0
k_wall = np.sqrt(wall / hb2_2m)
finite = [hb2_2m * brentq(
    lambda k: k * width - n * np.pi + 2 * np.arcsin(k / k_wall),
    1e-9, n * np.pi / width)**2 for n in (1, 2)]
finite_grid = lowest_levels(
    lambda x: np.where(abs(x) > width / 2, wall, 0.0), 80.0)
assert np.allclose(finite, finite_grid[:2], rtol=1e-3)
finite_spacing = finite[1] - finite[0]
T_finite = finite_spacing / (w_factor * k_B)

# Tunnelling at the second step: W(x) = W (1 + x^2/a^2), adiabatic motion,
# flat channel bottom; a bottom raised by the gates adds curvature
horn = 200.0
barrier_quantum = 2 * np.sqrt(2) * np.pi * 2 * hb2_2m / (width * horn)
tunnel_scale = barrier_quantum / (2 * np.pi)
tunnel_width = w_factor * tunnel_scale
x = np.linspace(-6 * horn, 6 * horn, 2401)
h = x[1] - x[0]
energy = levels[1] + np.linspace(-0.6, 0.6, 241)
barrier = levels[1] / (1 + (x / horn)**2)**2
numerov = 1 + h**2 / 12 * (energy - barrier[:, None]) / hb2_2m
k_out = np.sqrt(energy / hb2_2m)
psi_right = np.exp(1j * k_out * x[-1])
psi = np.exp(1j * k_out * x[-2])
for j in range(len(x) - 2, 0, -1):
    psi_left = ((12 - 10 * numerov[j]) * psi
                - numerov[j + 1] * psi_right) / numerov[j - 1]
    psi_right, psi = psi, psi_left
incoming = (psi * np.exp(-1j * k_out * x[1])
            - psi_right * np.exp(-1j * k_out * x[0])) / (
                -2j * np.sin(k_out * h))
transmission = 1 / abs(incoming)**2
assert transmission.max() < 1.01
scatter_width = full_width(energy, np.gradient(transmission, energy))
assert abs(scatter_width / tunnel_width - 1) < 0.10  # anharmonic barrier


def combined_width(kT):
    """Width of a step smeared by both temperature and tunnelling."""
    e = np.linspace(-30, 30, 4001) * tunnel_scale
    tunnel_peak = 1 / np.cosh(e / (2 * tunnel_scale))**2

    def slope(mu):
        return trapezoid(tunnel_peak / np.cosh((e - mu) / (2 * kT))**2, e)
    top = slope(0.0)
    return 2 * brentq(lambda mu: slope(mu) - top / 2, 0, 8 * kT)


T_tunnel = brentq(lambda T: combined_width(k_B * T) - spacing, 3, 8)
assert T_tunnel < T_star

# Nonparabolic band: two-band model with a rough gap, transverse motion only;
# confinement perpendicular to the electron gas lowers the spacing further
gap = 1500.0
band = []
for n in (1, 2):
    coupling = np.sqrt(gap * hb2_2m) * n * np.pi / width
    two_band = np.array([[0.0, coupling], [coupling, -gap]])
    band.append(np.linalg.eigvalsh(two_band)[1])
band_shift = (band[1] - band[0]) / spacing - 1
assert abs(band_shift / (-(levels[0] + levels[1]) / gap) - 1) < 0.02

print(f"effective mass (electron masses): {mass:.3f}")
print(f"channel width W: {width:.0f} nm")
print(f"hbar^2/(2m): {hb2_2m:.1f} meV nm^2")
print(f"Boltzmann constant: {k_B:.6f} meV/K")
print(f"conductance unit 2e^2/h: {G0 * 1e6:.2f} uS")
for n in range(3):
    print(f"level E{n + 1}: {levels[n]:.4f} meV")
print(f"spacing E2-E1, formula: {spacing:.4f} meV")
print(f"spacing E2-E1, diagonalized: {box_spacing:.4f} meV")
print(f"thermal width factor: {w_factor:.4f} kT")
print(f"kT at crossing: {kT_star:.4f} meV")
print(f"thermal width at crossing, numerical: {width_numeric:.4f} meV")
print(f"crossing temperature, formula: {T_star:.3f} K")
print(f"crossing temperature, numerical: {T_numeric:.3f} K")
print("slopes below: relative to the maximum of an isolated step")
print(f"two subbands, midway: {pair_mid:.4f}")
print(f"two subbands, at E1: {pair_level:.4f}")
print(f"six subbands, midway: {mid_slope:.4f}")
print(f"six subbands, largest near E1: {peak_slope:.4f}")
print(f"six subbands, midway at T*/4: {cold_slope:.4f}")
print(f"temperature T*/4: {T_star / 4:.3f} K")
print(f"conductance midway at T*: {G_mid / G0:.4f} x 2e^2/h")
print(f"dip vanishes at separation: {merge_factor:.4f} kT")
print(f"two subbands alone, dip vanishes at: {T_merge:.2f} K")
print(f"10-90 percent width factor: {rise_factor:.4f} kT")
print(f"10-90 percent crossing: {T_rise:.2f} K")
print(f"sheet density (rough): {density_cm2:.1e} cm^-2")
print(f"Fermi energy of leads: {E_F:.2f} meV")
print(f"Fermi energy / kT*: {E_F / kT_star:.1f}")
print(f"mobility (rough): {mobility_cm2:.1e} cm2/Vs")
print(f"mean free path in leads: {free_path:.0f} nm")
print(f"parabola, width W at lead Fermi energy, spacing: {soft_spacing:.3f} meV")
print(f"parabola, width W at lead Fermi energy, crossing: {T_soft:.2f} K")
print(f"finite wall height (assumed): {wall:.0f} meV")
print(f"finite walls, spacing: {finite_spacing:.4f} meV")
print(f"finite walls, crossing: {T_finite:.2f} K")
print(f"constriction length a (assumed): {horn:.0f} nm")
print(f"barrier quantum, second step: {barrier_quantum:.4f} meV")
print(f"tunnelling width, parabola: {tunnel_width:.4f} meV")
print(f"tunnelling width, scattering: {scatter_width:.4f} meV")
print(f"crossing with tunnelling, flat bottom: {T_tunnel:.3f} K")
print(f"band gap (rough): {gap:.0f} meV")
print(f"transverse nonparabolic change of spacing: {100 * band_shift:.3f} percent")
print("every check passed")
```

Running it gives:

```
effective mass (electron masses): 0.067
channel width W: 100 nm
hbar^2/(2m): 568.7 meV nm^2
Boltzmann constant: 0.086173 meV/K
conductance unit 2e^2/h: 77.48 uS
level E1: 0.5612 meV
level E2: 2.2450 meV
level E3: 5.0512 meV
spacing E2-E1, formula: 1.6837 meV
spacing E2-E1, diagonalized: 1.6837 meV
thermal width factor: 3.5255 kT
kT at crossing: 0.4776 meV
thermal width at crossing, numerical: 1.6838 meV
crossing temperature, formula: 5.542 K
crossing temperature, numerical: 5.542 K
slopes below: relative to the maximum of an isolated step
two subbands, midway: 1.0000
two subbands, at E1: 1.1111
six subbands, midway: 1.0019
six subbands, largest near E1: 1.1254
six subbands, midway at T*/4: 0.0069
temperature T*/4: 1.386 K
conductance midway at T*: 1.0005 x 2e^2/h
dip vanishes at separation: 2.6339 kT
two subbands alone, dip vanishes at: 7.42 K
10-90 percent width factor: 4.3944 kT
10-90 percent crossing: 4.45 K
sheet density (rough): 3.0e+11 cm^-2
Fermi energy of leads: 10.72 meV
Fermi energy / kT*: 22.4
mobility (rough): 1.0e+06 cm2/Vs
mean free path in leads: 9037 nm
parabola, width W at lead Fermi energy, spacing: 3.123 meV
parabola, width W at lead Fermi energy, crossing: 10.28 K
finite wall height (assumed): 100 meV
finite walls, spacing: 1.5333 meV
finite walls, crossing: 5.05 K
constriction length a (assumed): 200 nm
barrier quantum, second step: 0.5053 meV
tunnelling width, parabola: 0.2835 meV
tunnelling width, scattering: 0.2830 meV
crossing with tunnelling, flat bottom: 5.390 K
band gap (rough): 1500 meV
transverse nonparabolic change of spacing: -0.186 percent
every check passed
```
